# Why the Fang-Howard inversion weight is 11/32, not 11/16

An electron layer in a model InP transistor is described by a trial wave function with one adjustable parameter. One value of the parameter puts the subband level at 126.20 meV and the total energy per electron at 97.65 meV. Another value lowers the level to 124.44 meV but raises the total energy to 99.15 meV. The second layer therefore has the lower one-electron level and the higher energy. Since both numbers come from the same wave function and the same charges, one has to decide which of them the variational principle tells us to minimize.

## The model

Electrons with mass $m$ normal to the interface occupy $z>0$ in a semiconductor of permittivity $\varepsilon$. A hard wall at $z=0$ makes the wave function vanish there. All $N_s$ electrons per unit area are in the lowest subband, and their interaction is treated in the Hartree approximation. The depletion layer holds $N_d$ negative acceptor charges per unit area. Both $N_s$ and $N_d$ are held fixed while the wave function is varied. Energies are measured from the band edge at $z=0$, and the kinetic energy of motion along the interface is left out because it does not depend on the shape of the wave function in $z$.

The Fang-Howard trial function is

$$\psi(z)=\sqrt{\frac{b^3}{2}}\;z\,e^{-bz/2},\qquad \rho(z)=\psi^2=\frac{b^3}{2}z^2e^{-bz}.$$

With $\int_0^\infty z^n e^{-bz}dz=n!/b^{n+1}$, the norm is $(b^3/2)(2/b^3)=1$ and the centroid is $\langle z\rangle=(b^3/2)(6/b^4)=3/b$. A larger $b$ means a thinner layer.

**Kinetic energy.** The derivative is $\psi'=\sqrt{b^3/2}\,(1-bz/2)e^{-bz/2}$, so

$$\int_0^\infty \psi'^2dz=\frac{b^3}{2}\left(\frac1b-\frac{b}{b^2}+\frac{b^2}{4}\frac{2}{b^3}\right)=\frac{b^2}{4},\qquad T=\frac{\hbar^2b^2}{8m}.$$

**Depletion potential.** The layer is much thinner than the depletion region, so the field of the acceptors is taken as uniform across it. The potential energy is $V_d(z)=e^2N_dz/\varepsilon$, with average

$$\langle V_d\rangle=\frac{3e^2N_d}{\varepsilon b}.$$

**Hartree potential.** For electrons, Poisson's equation reads $V_s''=-e^2N_s\rho/\varepsilon$. The inversion charge is balanced by charge on the gate, so its field vanishes deep in the semiconductor. Let $P(z)=\int_z^\infty\rho\,dz'$ be the fraction of electrons deeper than $z$. Since $P'=-\rho$, integrating once with $V_s'(\infty)=0$, and again with $V_s(0)=0$, gives

$$V_s'(z)=\frac{e^2N_s}{\varepsilon}P(z),\qquad V_s(z)=\frac{e^2N_s}{\varepsilon}\int_0^zP(t)\,dt.$$

An electron at $z'$ contributes to $P(t)$ for $t<z'$. Its contribution to the last integral is therefore the length of the interval in which both $t<z$ and $t<z'$:

$$V_s(z)=\frac{e^2N_s}{\varepsilon}\int_0^\infty\rho(z')\min(z,z')\,dz'.$$

To average this over $\rho(z)$, write $\min(z,z')$ as the integral over $t$ of a function equal to one when $t$ is below both positions and zero otherwise. Each position then supplies one factor $P(t)$:

$$\langle V_s\rangle=\frac{e^2N_s}{\varepsilon}\int_0^\infty P(t)^2dt.$$

For the trial function, with $s=bt$, $P=e^{-s}(1+s+s^2/2)$. Indeed $-dP/ds=e^{-s}s^2/2$, which is the density in the variable $s$, and $P(0)=1$. Squaring and using $\int_0^\infty s^ne^{-2s}ds=n!/2^{n+1}$,

$$\int_0^\infty e^{-2s}\left(1+2s+2s^2+s^3+\frac{s^4}{4}\right)ds=\frac12+\frac12+\frac12+\frac38+\frac3{16}=\frac{33}{16}.$$

Hence $\langle V_s\rangle=33e^2N_s/(16\varepsilon b)$.

## The counter-example in numbers

Take $m=0.08\,m_0$ and relative permittivity 12.5, rough values for InP, with $N_s=10^{12}$ cm$^{-2}$ and $N_d=4.4\times10^{11}$ cm$^{-2}$. In nanometres the densities are $0.01$ and $0.0044$ nm$^{-2}$. The two constants needed are

$$K\equiv\frac{\hbar^2}{2m}=0.4762\ \text{eV nm}^2,\qquad g\equiv\frac{e^2}{\varepsilon}=1.4476\ \text{eV nm}.$$

The subband level is the energy of one electron in the potential of all the charges:

$$E_0(b)=T+\langle V_d\rangle+\langle V_s\rangle=\frac{Kb^2}{4}+\frac{3g}{b}\left(N_d+\frac{11}{16}N_s\right).$$

Suppose this is minimized, with the Hartree potential changing along with $b$. Setting the derivative to zero gives

$$\frac{Kb}{2}=\frac{3g}{b^2}\left(N_d+\frac{11}{16}N_s\right),\qquad b^3=\frac{6g}{K}\left(N_d+\frac{11}{16}N_s\right).$$

The bracket is $0.0044+0.006875=0.011275$ nm$^{-2}$. Thus $b^3=0.2056$ nm$^{-3}$, $b=0.5902$ nm$^{-1}$, and the centroid is 5.08 nm. The energy parts are $T=41.48$, $\langle V_d\rangle=32.37$ and $\langle V_s\rangle=50.58$ meV, and their sum, taken before rounding, is the level of 124.44 meV.

This sum is not the energy per electron. In $\langle V_s\rangle$ each electron feels the repulsion of all the others. Adding it up over all electrons counts the repulsion between electrons 1 and 2 once in the level of electron 1 and again in the level of electron 2. The total must contain each pair once, so

$$e_{\rm tot}(b)=T+\langle V_d\rangle+\tfrac12\langle V_s\rangle .$$

The depletion term keeps its full weight because the acceptors are external charges. No second electron level contains the same interaction. For the layer just found, $e_{\rm tot}=41.48+32.37+25.29=99.14$ meV from the rounded parts, or 99.15 meV before rounding.

The field energy confirms these weights without any appeal to counting pairs. The field strength in the semiconductor is $(e/\varepsilon)(N_d+N_sP)$. Subtract the energy of the depletion field alone and divide by $N_s$:

$$\frac{e^2}{2\varepsilon N_s}\int_0^\infty\left[(N_d+N_sP)^2-N_d^2\right]dz
=\frac{e^2N_d}{\varepsilon}\int_0^\infty P\,dz+\frac{e^2N_s}{2\varepsilon}\int_0^\infty P^2dz.$$

Integration by parts gives $\int_0^\infty P\,dz=\int_0^\infty z\rho\,dz=\langle z\rangle$. The right-hand side is therefore $\langle V_d\rangle+\tfrac12\langle V_s\rangle$. The factor 2 in the cross term of the square cancels the $\tfrac12$ of the field energy for the depletion part, while the squared inversion term retains it. The field in the oxide is set by $N_s+N_d$, which is fixed, so its energy does not affect $b$.

Now minimize the total energy. Half of 33/16 is 33/32, or three times 11/32, so

$$e_{\rm tot}(b)=\frac{Kb^2}{4}+\frac{3g}{b}\left(N_d+\frac{11}{32}N_s\right),\qquad b^3=\frac{6g}{K}\left(N_d+\frac{11}{32}N_s\right).$$

The bracket is $0.0044+0.0034375=0.0078375$ nm$^{-2}$, which gives $b=0.5229$ nm$^{-1}$ and a centroid of 5.74 nm. The parts are now $T=32.55$, $\langle V_d\rangle=36.55$ and $\langle V_s\rangle=57.10$ meV. The total is 97.65 meV, lower than before by 1.50 meV. The level has risen to 126.20 meV.

Within the trial family, then, minimizing the level makes the layer 0.66 nm, or 11.4 % of the correct centroid, too thin. The energy penalty is much smaller in relative terms, 1.5 %, because energy changes in second order about its minimum. To see this, let $r$ be the ratio of a chosen $b$ to the correct one. At the minimum, the derivative condition multiplied by $b$ says $2T=\langle V_d\rangle+\tfrac12\langle V_s\rangle$, so the total is $3T$. Away from it $T$ scales as $r^2$ and the rest as $1/r$:

$$\frac{e_{\rm tot}(r)}{e_{\rm tot}(1)}=\frac{r^2+2/r}{3}\simeq1+(r-1)^2 .$$

With $r=1.1289$ the full expression gives 1.015. A good energy is therefore weak evidence of a good layer thickness.

## The general statement

Let $\rho_b$ belong to any smooth family of normalized trial functions, not necessarily Fang-Howard functions. Define the repulsion integral

$$D(b,b')=\iint\rho_b(z)\,\rho_{b'}(z')\min(z,z')\,dz\,dz',$$

and let $h(b)=T(b)+\langle V_d\rangle_b$ collect the terms without electron-electron repulsion. In this single-subband Hartree model, at fixed $N_s$ and $N_d$:

1. Minimizing the total energy per electron is the variational principle for the ground state. Its stationary points are also those of the level in a frozen Hartree potential, once that potential has been made self-consistent.
2. Minimizing the level with a Hartree potential that follows $b$ gives the wave function appropriate to $2N_s$ electrons at the same $N_d$.

For Fang-Howard functions these statements give the weights 11/32 and 11/16 respectively.

**Proof of the frozen-potential statement.** Hold the potential of a source layer $b'$ fixed and vary the wave function of one electron in it. The level is

$$E(b;b')=h(b)+gN_sD(b,b').$$

It is stationary when $h'(b)+gN_s\,\partial_1D(b,b')=0$, where $\partial_1$ acts on the first argument. Self-consistency then requires $b'=b$:

$$h'(b)+gN_s\,\partial_1D(b,b)=0 .$$

The total energy is $e_{\rm tot}(b)=h(b)+\tfrac12gN_sD(b,b)$. In its derivative both arguments vary. Since $\min(z,z')$ is symmetric, the two contributions are equal, so $dD(b,b)/db=2\,\partial_1D(b,b)$. The 2 cancels the $\tfrac12$, and the same condition results.

There is thus a legitimate way to minimize a level: vary the wave function with the potential frozen, update the potential, and repeat until nothing changes. Carried out numerically at the example's densities, this procedure returns the weight 0.343750, which is 11/32. Each update overshoots, and more so as $N_s/N_d$ grows, so in strong inversion the iteration converges slowly unless old and new potentials are mixed. What fails is varying the potential along with the wave function while calling the result a one-electron minimization.

**Proof of the doubling statement.** If the potential follows $b$, the function being minimized is

$$E(b;b)=h(b)+gN_sD(b,b)=h(b)+\tfrac12g(2N_s)D(b,b).$$

The last form is the total energy per electron of a layer with $2N_s$ electrons. In the Fang-Howard formula, doubling $N_s$ turns $11N_s/32$ into $11N_s/16$, as found above.

**Proof that total energy is the right functional.** Drop the restriction to a trial family. Let $\psi_0$, with density $\rho_0$, be the ground state in its own self-consistent potential, with level $E_0$. For two densities write $D[\rho_1,\rho_2]$ for the repulsion integral. Let $H_0$ be the kinetic energy plus $V_d$, and $V_0$ the Hartree potential made by $\rho_0$. For any normalized $\psi$ with density $\rho$, add and subtract the energy in $V_0$, which is $gN_sD[\rho,\rho_0]$:

$$e_{\rm tot}[\psi]=\langle H_0+V_0\rangle_\psi+\tfrac12gN_sD[\rho,\rho]-gN_sD[\rho,\rho_0].$$

Completing the square gives

$$e_{\rm tot}[\psi]=\langle H_0+V_0\rangle_\psi+\tfrac12gN_sD[\rho-\rho_0,\rho-\rho_0]-\tfrac12gN_sD[\rho_0,\rho_0].$$

The first term is at least $E_0$ by the ordinary variational principle in a fixed potential. The second is not negative, because $D[f,f]=\int_0^\infty\left(\int_t^\infty f\,dz\right)^2dt$. What remains, $E_0-\tfrac12gN_sD[\rho_0,\rho_0]$, is the total energy of $\psi_0$. Hence $e_{\rm tot}[\psi]\ge e_{\rm tot}[\psi_0]$. The theorem bounds the Hartree energy; it says nothing about exchange or correlation.

## What happens without a trial form

A numerical solution of the Hartree problem with the hard wall gives a total energy of 94.37 meV, a level of 123.02 meV and a centroid of 5.38 nm. The Fang-Howard totals, 97.65 and 99.15 meV, both lie above 94.37 meV, as the bound demands.

The centroids need care. The correctly optimized Fang-Howard function gives 5.74 nm, which is 0.36 nm too large. The wrongly optimized one gives 5.08 nm, which is 0.30 nm too small. Judged by this number alone, the wrong criterion does slightly better, and its level of 124.44 meV is also nearer to 123.02 meV than the correct function's 126.20 meV. This agreement comes from two errors of opposite sign. The trial shape makes the layer too thick, and the criterion makes it too thin.

Removing the trial shape exposes the second error. When the level functional is minimized over all wave functions, the doubling statement says that the electron moves in $V_d+2V_s$. The numerical solution then has a centroid of 4.77 nm, 0.61 nm below the Hartree value. Its total energy is 95.95 meV, above 94.37 meV. Its level functional, still evaluated with a single $V_s$, is 121.14 meV. That lies below the true Hartree level of 123.02 meV, so the level functional gives no upper bound on that level. A better trial function brings the total-energy method towards the Hartree state, whereas it brings the level method towards a different state.

## The cost of adding an electron

The level does have a many-electron meaning: it is the cost of adding an electron to the semiconductor layer, measured from the band edge at $z=0$ and apart from motion along the interface. The energy of the oxide field also changes when $N_s$ does, but it is not part of this cost and is left out here. The energy of the layer per unit area is $N_se_{\rm tot}(N_s,b)$. At fixed $N_d$, but with $b$ allowed to respond to $N_s$,

$$\frac{d(N_se_{\rm tot})}{dN_s}=e_{\rm tot}+N_s\frac{\partial e_{\rm tot}}{\partial N_s}+N_s\frac{\partial e_{\rm tot}}{\partial b}\frac{db}{dN_s}.$$

At fixed $b$ only $\tfrac12\langle V_s\rangle$ depends on $N_s$, and it is proportional to it. The second term is therefore another $\tfrac12\langle V_s\rangle$, and the first two terms add up to $E_0$. The third vanishes if $b$ minimizes the total energy. Numerical differentiation gives 126.20 meV for the correct $b$, equal to its level.

For the wrong $b$ the third term survives. From the energy parts, $b\,\partial e_{\rm tot}/\partial b=2T-\langle V_d\rangle-\tfrac12\langle V_s\rangle=82.96-57.66=25.30$ meV. From $b^3\propto N_d+11N_s/16$,

$$\frac{N_s}{b}\frac{db}{dN_s}=\frac13\,\frac{0.006875}{0.011275}=0.203 .$$

The product is 5.14 meV. Adding an electron thus costs $124.44+5.14=129.58$ meV, which is also the result of numerical differentiation. A layer optimized by its level has a level that disagrees with its own charging energy.

## Weak and strong inversion

The ratio of the wrong to the correct $b$ is

$$r=\left(\frac{N_d+\frac{11}{16}N_s}{N_d+\frac{11}{32}N_s}\right)^{1/3}.$$

For $N_s\ll N_d$, expanding the cube root gives $r\simeq1+\frac{11}{96}N_s/N_d$. The error disappears because there is little repulsion to count twice. At $N_s/N_d=0.1$ the ratio is 1.011. It grows to 1.079 at equal densities and 1.211 at $N_s=10N_d$. When inversion charge dominates it tends to $2^{1/3}=1.260$. The centroid is then too small by $1-2^{-1/3}$, or 21 %, and the energy penalty is $(2^{2/3}+2^{2/3})/3-1$, or 5.8 %. These limits compare two criteria for the same trial function; they do not assert that one subband suffices at every density.

## Beside a real InP transistor

The example is in the regime of a lightly doped n-channel InP device at 77 K. Its acceptor density, $10^{16}$ cm$^{-3}$, is low for a strongly scaled bulk transistor. The depletion width is 440 nm, so the uniform-field assumption is good: restoring the curvature of $V_d$ moves the centroid by 0.02 nm. The hard wall is a much poorer assumption. With a rough alumina-like barrier of 2.5 eV and an oxide mass of $0.3\,m_0$, penetration moves the numerical Hartree centroid about 0.8 nm towards the oxide; for the barriers of 2 to 3 eV and oxide masses of 0.2 to $0.4\,m_0$ tried, the shift lies between about 0.66 and 0.9 nm. A first-order estimate of nonparabolicity moves the Fang-Howard centroid by $-0.54$ nm. This exaggerates the effect, because the first-order correction is too large at the high wave numbers contained in the trial function; only its direction should be trusted, not its size. With the full two-band dispersion the shift is about $-0.24$ nm for the Fang-Howard function and $-0.14$ nm without a trial form. The penetration shift alone is as large as the 0.66 nm at issue, or larger, so 5.74 nm should not be read as a device prediction. Exchange with the bulk interaction shifts it by about $-0.07$ nm, and the image potential of a thick oxide by about $+0.04$ nm. With a metal gate behind 5 nm of oxide these become about $-0.05$ nm and less than 0.01 nm in size, the image shift then being slightly negative. Correlation is not estimated. In the fixed Hartree potential, upper subbands hold 0.4 % of the electrons at 77 K but about 18 % at 300 K, where a one-subband treatment is no longer adequate. The surface and oxide fields are 0.21 and 0.29 MV/cm, and the estimated exponent for tunnelling through 5 nm of oxide is 44, so this leakage path is strongly suppressed in this model.

None of these corrections restores the weight 11/16. They change the terms in the energy or the set of occupied states, whereas the factor of two concerns how the repulsion already in the model is counted. The numerical output below lists the model values together with the first-order and thick-oxide estimates.

## Numbers as computed

```
InP rough inputs: m = 0.08 m0, eps_r = 12.5, gap = 1.4 eV
N_inv = 1.00e+12, N_depl = 4.40e+11 cm^-2
acceptors = 1.0e+16 cm^-3, T = 77 K
depletion width = 440 nm, its band bending = 1.401 eV
hbar^2/2m = 0.4762 eV nm^2, e^2/eps = 1.4476 eV nm
Hartree moment b<V_s>eps/(e^2 N_inv) = 33/16
weight, total energy minimized = 0.343750 (11/32=0.343750)
weight, level minimized = 0.687500 (11/16=0.687500)
weight, frozen potential then updated = 0.343750
correct: b = 0.5229 nm^-1, centroid 3/b = 5.738 nm
correct: T = 32.55, V_d = 36.55, V_s = 57.10 meV
correct: total/electron = 97.65, level = 126.20 meV
wrong: b = 0.5902 nm^-1, centroid 3/b = 5.083 nm
wrong: T = 41.48, V_d = 32.37, V_s = 50.58 meV
wrong: total/electron = 99.15, level = 124.44 meV
b wrong/correct = 1.1289, centroid error = -0.655 nm (-11.4 %)
total-energy penalty = 1.498 meV
d(layer energy)/dN: correct b 126.20, wrong b 129.58 meV
N_inv/N_depl = 0.1: b wrong/correct = 1.0110
N_inv/N_depl = 1: b wrong/correct = 1.0789
N_inv/N_depl = 10: b wrong/correct = 1.2107
N_inv/N_depl = 100: b wrong/correct = 1.2540
large-N_inv limit of that ratio = 1.2599
No trial form (numerical Hartree solution, hard wall):
total minimized: centroid = 5.378 nm, total = 94.37, level = 123.02 meV
level minimized: centroid = 4.770 nm, total = 95.95, level functional = 121.14 meV
Neglected effects, centroid shift:
depletion curvature = +0.019 nm
image potential = +0.036 nm
exchange = -0.070 nm (energy -8.34 meV/electron)
nonparabolicity = -0.544 nm (alpha = 0.605 eV^-1)
oxide inputs (rough): barrier 2.5 eV, mass 0.3 m0, eps_r 9.0, thickness 5.0 nm
barrier penetration = -0.802 nm
Fermi energy at T=0 = 29.92 meV, E1-E0 = 56.86 meV
upper-subband share (fixed potential, 8 levels): 77 K 0.37 %, 300 K 18.2 %
surface field = 0.208 MV/cm, oxide field = 0.290 MV/cm
tunnelling exponents: oxide 44.4, band-to-band 63.9
```
